# Langmuir condition for a strong double layer: margin comments

**The statement.** Cold electrons and cold ions stream against each other across a planar gap $d$ with a potential drop $V$, and the field vanishes at both edges. Then

$$\frac{J_e}{J_i}=\sqrt{\frac{M}{m}},\qquad \frac{J_e}{J_{C,e}}=\frac{J_i}{J_{C,i}}=\Lambda ,\qquad \Lambda=1.865.$$

Here $m$ and $M$ are the electron and ion masses, and $J_C$ is the Child current density of one species alone, for the same $V$ and $d$.

**"Double sheath at a hot cathode."** The model system is a hydrogen plasma source for wafer treatment with a hot oxide cathode. The cathode surface is at $x=0$ with $\phi=0$. The plasma edge is at $x=d$ with $\phi=V$. Electrons run towards $+x$ and singly charged ions towards $-x$. $J_e$ and $J_i$ are magnitudes of current densities, $e>0$ is the elementary charge, and SI units are used.

**"$V\gg kT/e$."** This is taken as the limit of zero injection energy: electrons start at rest at $x=0$, ions at rest at $x=d$. Without collisions, energy conservation gives

$$v_e=c_e\sqrt{u},\quad v_i=c_i\sqrt{1-u},\quad u=\frac{\phi}{V},\quad \frac{mc_e^2}{2}=\frac{Mc_i^2}{2}=eV .$$

**"The Child value."** With $c$ the final speed of the species, Child's law reads

$$J_C=\frac{4}{9}\,\frac{\varepsilon_0Vc}{d^2}.$$

It holds for one cold species that starts at rest where the field is zero. For ions that place is $x=d$.

**"Poisson's equation."** In steady planar flow each charge density is a current density divided by a speed. Electrons are negative, so

$$\phi''=\frac{1}{\varepsilon_0}\left(\frac{J_e}{c_e\sqrt{u}}-\frac{J_i}{c_i\sqrt{1-u}}\right).$$

The potential curves upward near the cathode and downward near the plasma.

## First derivation: momentum balance and a quadrature

**"By momentum balance."** Take the slab from the cathode to a plane $x$. With $E_x=-\phi'$ and charge density $\rho=\varepsilon_0E_x'$, the electric force per area on the charge inside is

$$\int_0^x\rho E_x\,dx'=\frac{\varepsilon_0}{2}\left[\phi'(x)^2-\phi'(0)^2\right].$$

In a steady state this equals the momentum that leaves the slab per area and time, minus the momentum that enters.

Electrons enter with none and leave with $J_emv_e/e$. Ions enter at $x$ with $-J_iMv_i/e$ and leave at the cathode with $-J_iMc_i/e$. Since $\phi'(0)=0$,

$$\frac{\varepsilon_0}{2}\phi'^2=\frac{J_emc_e}{e}\sqrt{u}-\frac{J_iMc_i}{e}\left(1-\sqrt{1-u}\right).$$

**"Hence the ratio."** At the plasma edge $u=1$ and $\phi'=0$, so $J_emc_e=J_iMc_i$. Because $c_i/c_e=\sqrt{m/M}$,

$$\frac{J_e}{J_i}=\frac{Mc_i}{mc_e}=\sqrt{\frac{M}{m}} .$$

For protons the ratio is 42.9.

**"Unequal currents, yet no net charge."** Zero field at both edges means, by Gauss's law, zero total charge in the gap. The charge of each species per area is its current density times its transit time. The transit times therefore satisfy $J_e\tau_e=J_i\tau_i$, and the ion crosses more slowly by the factor $\sqrt{M/m}$. The smaller ion current stays in the gap for a longer time.

**"Integrating once more."** Insert the ratio into the momentum equation:

$$\frac{\varepsilon_0}{2}\phi'^2=\frac{J_emc_e}{e}\,g(u),\qquad g(u)=\sqrt{u}+\sqrt{1-u}-1 .$$

The square of $\sqrt u+\sqrt{1-u}$ is $1+2\sqrt{u(1-u)}$. Hence $g>0$ inside the gap, and the root with $\phi'>0$ describes a potential that rises throughout. Separation of variables gives

$$d=V\sqrt{\frac{\varepsilon_0}{2}\,\frac{e}{J_emc_e}}\;G,\qquad G=\int_0^1\frac{du}{\sqrt{g(u)}} .$$

Squaring, and using $eV=mc_e^2/2$,

$$J_e=\frac{G^2}{4}\,\frac{\varepsilon_0Vc_e}{d^2},\qquad \Lambda=\frac{J_e}{J_{C,e}}=\frac{9}{16}\,G^2 .$$

**"The integral converges."** Near $u=0$ the function $g$ behaves as $\sqrt u$, so the integrand grows as $u^{-1/4}$, which is integrable. The symmetry $g(u)=g(1-u)$ settles the other end.

The substitution $u=\sin^2\theta$ removes both singularities. With $s=\sin\theta+\cos\theta$ one has $g=s-1$ and $du=2\sin\theta\cos\theta\,d\theta=(s^2-1)\,d\theta$. By symmetry about $\theta=\pi/4$,

$$G=2\int_0^{\pi/4}(s+1)\sqrt{s-1}\;d\theta=1.8210,\qquad \Lambda=1.865.$$

**"Why more than Child?"** Without ions, $g$ is replaced by $\sqrt u$ and $G$ by $\int_0^1u^{-1/4}du=4/3$, which returns $\Lambda=1$. With ions, $g<\sqrt u$ inside the gap because $\sqrt{1-u}<1$. So $G>4/3$ and $\Lambda>1$.

**"Each current."** The ratio also reads $J_e/J_i=c_e/c_i$, and Child's law gives $J_{C,e}/J_{C,i}=c_e/c_i$. Both species therefore have the same factor $\Lambda$, whatever the ion mass.

## Second derivation: the layer as a pendulum

**"The densities diverge at the edges."** A change of variables removes the divergence. Put $\phi=V\sin^2\theta$, with $\theta$ running from 0 to $\pi/2$, and replace $x$ by a length $\sigma$ defined through

$$dx=\sin\theta\cos\theta\,d\sigma .$$

A dot denotes $d/d\sigma$. The chain rule gives $\phi'=2\dot\theta V$, so zero field means zero angular speed. Multiplying Poisson's equation by $\sin\theta\cos\theta$ turns its left side into $2\ddot\theta V$. Thus

$$\ddot\theta=\alpha\cos\theta-\beta\sin\theta,\qquad \alpha=\frac{J_e}{2\varepsilon_0Vc_e},\quad \beta=\frac{J_i}{2\varepsilon_0Vc_i} .$$

**"A pendulum."** Let $R=\sqrt{\alpha^2+\beta^2}$ and $\tan\theta_*=\alpha/\beta$, with $0<\theta_*<\pi/2$. Then

$$\ddot\theta=-R\sin(\theta-\theta_*) .$$

This is a pendulum with its rest position at $\theta_*$ and $\sigma$ in the role of time. The cathode condition releases it from rest at $\theta=0$.

**"Where does it stop?"** Write $\psi=\theta-\theta_*$. The motion starts at $\psi=-\theta_*$ and accelerates until it passes $\psi=0$ at some $\sigma_1$. The function $-\psi(2\sigma_1-\sigma)$ obeys the same equation and has the same value and speed at $\sigma_1$. By uniqueness of the solution it is the same motion. The second half of the swing therefore mirrors the first, and the pendulum next stops at $\psi=+\theta_*$, which is $\theta=2\theta_*$.

The plasma edge demands a stop at $\theta=\pi/2$. So $\theta_*=\pi/4$ and $\alpha=\beta$, which gives

$$\frac{J_e}{J_i}=\frac{c_e}{c_i}=\sqrt{\frac{M}{m}} .$$

**"What if the ratio is off?"** If $\alpha<\beta$, then $2\theta_*<\pi/2$ and the field vanishes before the potential has reached $V$. If $\alpha>\beta$, the potential reaches $V$ while the field is still nonzero.

**"The swing in closed form."** Now $\psi$ runs from $-\pi/4$ to $\pi/4$. Put $k=\sin(\pi/8)$, so that $k^2=(2-\sqrt2)/4$, and define an angle $\chi$ by

$$\sin\frac{\psi}{2}=k\sin\chi,\qquad \dot\chi=\sqrt R\,\Delta,\qquad \Delta=\sqrt{1-k^2\sin^2\chi} .$$

Differentiating the first relation gives $\dot\psi=2k\sqrt R\cos\chi$. Differentiating again gives

$$\ddot\psi=-2kR\,\Delta\sin\chi=-2R\sin\frac\psi2\cos\frac\psi2=-R\sin\psi .$$

The pendulum equation is satisfied, and $\dot\psi=0$ at $\chi=\pm\pi/2$, where $\psi=\pm\pi/4$.

**"Back to the gap."** With $\theta=\psi+\pi/4$ one has $\sin\theta\cos\theta=\tfrac12\cos2\psi$. From $\cos\psi=2\Delta^2-1$ follows $\cos2\psi=8\Delta^4-8\Delta^2+1$. The integrand is even in $\chi$, so

$$d=\frac12\int\cos2\psi\,d\sigma=\frac{S}{\sqrt R},\qquad S=\int_0^{\pi/2}\left(8\Delta^3-8\Delta+\frac1\Delta\right)d\chi .$$

**"The cubic term."** Let $K=\int_0^{\pi/2}d\chi/\Delta$ and $E=\int_0^{\pi/2}\Delta\,d\chi$ be the complete elliptic integrals of modulus $k$. Differentiation shows that

$$k^2\frac{d}{d\chi}\left(\Delta\sin\chi\cos\chi\right)=3\Delta^3-2(2-k^2)\Delta+\frac{1-k^2}{\Delta} .$$

The bracket on the left vanishes at both limits. Hence $3\int_0^{\pi/2}\Delta^3d\chi=2(2-k^2)E-(1-k^2)K$, and

$$S=\frac{8(1-2k^2)E-(5-8k^2)K}{3}=\frac{4\sqrt2\,E-(1+2\sqrt2)\,K}{3} .$$

With $K=1.6336$ and $E=1.5116$ this is $S=0.76562$.

**"The factor again."** From $\alpha=\beta$ follows $R=\sqrt2\,\alpha$. Inserting $R=S^2/d^2$ gives

$$J_e=2\varepsilon_0Vc_e\alpha=S^2\sqrt2\;\frac{\varepsilon_0Vc_e}{d^2},\qquad \Lambda=\frac{9\sqrt2}{4}\,S^2=1.865 .$$

Since $\alpha=\beta$, the same steps with $c_i$ in place of $c_e$ give the same factor for the ions.

## Numbers for the model source

**"How wide is the layer?"** Assume a drop of 40 V, an electron current density of 1 A/cm², and protons as the ions. The gap follows from the last formula for $J_e$:

$$d=S\sqrt{\frac{\sqrt2\,\varepsilon_0Vc_e}{J_e}}=0.332\ \text{mm} .$$

The ion current density is 23.3 mA/cm². Electrons alone would carry 0.536 A/cm² across the same gap at the same voltage. These are values of the model.

## What each route assumes

**Shared premises.** Both routes use steady, planar, non-relativistic and collisionless flow, singly charged ions, and particles that start at rest at their own edge. Neither includes ionization in the gap or any further charged population. Zero field at the cathode presupposes that the cathode can emit the electron current which the layer draws.

**Momentum route.** The current ratio needs the final speeds and the edge fields, but not the shape of the potential. If both edge fields are nonzero and equal in magnitude, their terms cancel in the balance over the whole gap, and the ratio is unchanged. The factor $\Lambda$ needs more: zero field at the edges, and the speeds at each point between them.

**Pendulum route.** This route uses the local Poisson equation, and thus the speeds at each point, from the start. The ratio then follows from mirror symmetry and uniqueness, without a momentum balance. Zero field at the cathode enters as release from rest, and zero field at the plasma as the stop at $\pi/2$. The same motion then supplies the gap through elliptic integrals.